# Bias Ramp for Constant Surface Potential on an Insulator in Plasma

## Definitions and conventions

An insulating substrate lies on a driven electrode and faces a plasma. The electrode is at potential $V_b$, the substrate surface at $V_s$ and the plasma edge at $V_p$. The sheath voltage is $U=V_p-V_s>0$. All charges, currents and capacitances are per unit area.

The coordinate $x$ runs from the plasma ($x=0$) to the surface ($x=L$). Currents towards the surface count as positive when they bring positive charge. $E>0$ is the sheath field at the surface; it points along $+x$.

The electron temperature in volts is $T$, the density at the sheath edge is $n$, and $m$ is the ion mass. The assumptions are as follows.

1. $V_p$ is constant, and the problem is one-dimensional.
2. Singly charged, cold ions enter at $u_B=\sqrt{eT/m}$ and fall through the sheath without collisions. The supplied ion current $J_+=enu_B$ is constant.
3. Electrons have density $n\,e^{-(V_p-V)/T}$ where the potential is $V$.
4. The substrate does not leak, and the surface emits no electrons. Emission is restored in a remark below.
5. Where a statement says "quasi-static", $U$ changes slowly enough for the sheath to pass through its stationary profiles.

The electron current to the surface is the local density times the one-sided thermal flux factor:
$$J_e(U)=en\sqrt{\frac{eT}{2\pi m_e}}\,e^{-U/T}.$$
It equals $J_+$ at the floating voltage $U_f$. Cancelling $en\sqrt{eT}$ gives
$$e^{U_f/T}=\sqrt{\frac{m}{2\pi m_e}},\qquad J_e(U)=J_+e^{-(U-U_f)/T}.$$
The net current density in a stationary sheath is $J(U)=J_+-J_e(U)$. When $U-U_f\gg T$, it is practically the ion current.

## Theorem

Let $C$ be the capacitance per area between surface and electrode. In a quasi-static sheath, $V_s$ is constant if and only if
$$\boxed{\frac{dV_b}{dt}=-\frac{J}{C}},\qquad J=J(U).$$
For positive net current the ramp is therefore negative, with magnitude $J/C$. While $J_e$ is negligible, the ramp keeps a sheath voltage but does not select it; an initial step does that.

The proof needs the charge on the surface, the charge in the sheath, and the link between them.

## Lemma 1: charge on the surface

The surface charge is
$$\sigma=C(V_s-V_b)-\varepsilon_0E,\qquad \frac1C=\sum_k\frac{d_k}{\varepsilon_k},$$
for layers of thickness $d_k$ and permittivity $\varepsilon_k$ without free charge between them.

**Proof.** Without free charge at the inner interfaces, the displacement $D$ along $+x$ is the same in every layer. The field in layer $k$ is $D/\varepsilon_k$, so $V_s-V_b=D\sum_kd_k/\varepsilon_k=D/C$. Gauss's law for a thin box around the surface says that the displacement leaving below, $D$, minus that entering above, $\varepsilon_0E$, equals $\sigma$. $\square$

A gap under the wafer is one of these layers. A blocking capacitor, divided by the substrate area, also joins the series if $V_b$ is measured on its generator side and no current branches off between it and the substrate.

## Lemma 2: charge balance

Let $Q_e$ be the magnitude of the electron charge in the fixed region $0<x<L$, with $x=0$ so far into the plasma that the field there is negligible. Then
$$C\frac{d(V_s-V_b)}{dt}=J_+-J_e-\frac{dQ_e}{dt}. \tag{1}$$

**Proof.** Let $J_w$ be the ion current that reaches the surface. It may differ from $J_+$ while the sheath changes. Surface charging gives $d\sigma/dt=J_w-J_e$, so by Lemma 1
$$C\frac{d(V_s-V_b)}{dt}=J_w-J_e+\varepsilon_0\frac{dE}{dt}. \tag{2}$$
If $Q_i$ is the ion charge in the region, ion conservation gives $dQ_i/dt=J_+-J_w$. Gauss's law for the region gives $\varepsilon_0E=Q_i-Q_e$, hence
$$\varepsilon_0\frac{dE}{dt}=J_+-J_w-\frac{dQ_e}{dt}.$$
Inserting this in (2) cancels $J_w$ and leaves (1). $\square$

Equation (1) does not need a quasi-static sheath. It has exchanged the unknown wall current for the electron content.

## Lemma 3: electrons displaced by the sheath

Write $y=(V_p-V)/T$ for the scaled potential drop, $Y=U/T$ for its value at the surface, and $\lambda=\sqrt{\varepsilon_0T/(en)}$ for the Debye length. In a stationary sheath
$$E(U)=\frac T\lambda\sqrt{2\left[\sqrt{1+2Y}+e^{-Y}-2\right]}, \tag{3}$$
$$C_e\equiv-\frac{dQ_e}{dU}=\frac{en\,(1-e^{-Y})}{E(U)}>0. \tag{4}$$

**Proof.** Ion energy conservation, $\tfrac12mv^2=\tfrac12mu_B^2+eTy$ with $mu_B^2=eT$, gives $v=u_B\sqrt{1+2y}$. Constant flux then gives the ion density $n/\sqrt{1+2y}$. Since $V=V_p-Ty$, Poisson's equation $V''=-e(n_i-n_e)/\varepsilon_0$ becomes
$$\lambda^2y''=\frac1{\sqrt{1+2y}}-e^{-y}.$$
Multiply by $y'$ and integrate from the plasma, where $y$ and $y'$ vanish:
$$\frac{\lambda^2y'^2}{2}=\left(\sqrt{1+2y}-1\right)+\left(e^{-y}-1\right).$$
The field is $-V'=Ty'$; at the surface this is (3).

For (4), note that (3) contains no position: all stationary sheaths follow one curve $y(x)$, cut off at different $Y$. Raising $U$ by $dU$ extends the curve at the surface by a slice of width $dU/E$, which holds electron charge $en\,e^{-Y}dU/E$. Because the region has fixed length, a slice of equal width drops out at the plasma end, where the electron charge is $en\,dU/E$. The difference is $dQ_e=-en(1-e^{-Y})dU/E$. $\square$

For $Y\gg1$ the square root in (3) tends to $\sqrt2\,(2Y)^{1/4}$. Since $en\lambda/T=\varepsilon_0/\lambda$,
$$C_e\to\frac{\varepsilon_0}{\lambda}\,\frac{1}{\sqrt2\,(2Y)^{1/4}},$$
which falls slowly with voltage. The limit is approached slowly: at $Y=33$ it lies 13 % below (4).

## Proof of the theorem

With constant $V_p$, $dU=-dV_s$. In a quasi-static sheath therefore $dQ_e/dt=-C_e\,dU/dt=C_e\,dV_s/dt$. Put this in (1), write $dV_b/dt=-R$, and collect the terms in $dV_s/dt$:
$$C\frac{dV_s}{dt}+CR=J(U)-C_e\frac{dV_s}{dt},$$
$$\frac{dV_s}{dt}=\frac{J(U)-CR}{C+C_e}. \tag{5}$$
The denominator is positive, so $dV_s/dt=0$ if and only if $R=J(U)/C$. $\square$

The held state has a simple reading. The sheath field is constant, so no displacement current crosses the sheath. The arriving charge $J\,dt$ raises the voltage across the insulator by $J\,dt/C$, and the electrode falls by that amount. The sheath capacitance has no part in the required ramp; $C_e$ affects the rate of drift when the ramp is wrong.

## Remarks on balance and stability

**Wrong ramp.** While $J_e$ is negligible, a ramp of magnitude $R$ changes the sheath voltage at the rate $(CR-J_+)/(C+C_e)$. Too shallow a ramp loses ion energy and too steep a ramp gains it.

**Final states.** For $0\le R<J_+/C$, (5) has a stationary point where $e^{-(U-U_f)/T}=1-CR/J_+$, or
$$U=U_f-T\ln\left(1-\frac{CR}{J_+}\right).$$
A flat bias ends at $U_f$. A ramp 10 % below $J_+/C$ ends only $T\ln10\approx2.3\,T$ above it. For $R\ge J_+/C$ there is no stationary point. High sheath voltages thus need a ramp close to $J_+/C$.

**Restoring rate.** Near a stationary point, $dJ/dU=J_e/T$, so (5) makes a small deviation in $U$ decay at the rate $J_e/[T(C+C_e)]$. The rate holds for a quasi-static sheath. With the values of the example below and a ramp 10 % too shallow, it is about 0.39 per µs. The rate is exponentially small when $U-U_f\gg T$. In practice the surface then keeps whatever error it has acquired.

**Secondary electrons.** If each ion releases $\gamma$ electrons that cross the sheath, the net current in the held state is $(1+\gamma)J_+-J_e$. Equation (2) at constant $E$ then requires the ramp magnitude $(1+\gamma)J_+/C$ for negligible $J_e$. The space charge of the emitted electrons is neglected.

## Proposition: the initial step

Let the surface float before $t=0$. The electrode then drops at once by $\Delta$ and follows the ramp $R=J_+/C$. If $J_e$ is negligible after the step, the sheath settles at $U_0$ when
$$\Delta=(U_0-U_f)+\frac1C\int_{U_f}^{U_0}C_e(U)\,dU. \tag{6}$$

**Proof.** Integrate (1) from just before the step to a time $t$ at which the sheath has settled at some $U$. The surface has changed by $-(U-U_f)$ and the electrode by $-(\Delta+Rt)$, while $-\Delta Q_e=\int_{U_f}^{U}C_e\,dU'$. Thus
$$C\left[-(U-U_f)+\Delta+Rt\right]=J_+t+\int_{U_f}^{U}C_e\,dU',$$
or
$$C(U-U_f)+\int_{U_f}^{U}C_e\,dU'=C\Delta+(CR-J_+)t. \tag{7}$$
For $R=J_+/C$ the last term vanishes, and $U=U_0$ gives (6). $\square$

The integral pays for the widening of the sheath. As electrons withdraw, ions that had been neutralized by them are exposed, and part of their charge ends on the surface. Equation (7) also describes other ramps, as long as $J_e$ is negligible and the sheath is quasi-static at the time considered.

## Proposition: the shortest reset pulse

The ramp cannot continue for ever, so the bias is repeated: a hold of duration $t_h$, then a positive pulse of duration $t_r$ that draws electrons. If $V_s\le V_p$ throughout and $J_e$ is negligible during the hold, then
$$t_r\ge\frac{t_h}{e^{U_f/T}-1}.$$

**Proof.** In a periodic state, the integral of (1) over one period has no contribution from $V_s-V_b$ or $Q_e$. Hence $J_+(t_h+t_r)=\int J_e\,dt$. For $U\ge0$, $J_e\le J_+e^{U_f/T}$, so $J_+(t_h+t_r)\le J_+e^{U_f/T}t_r$. Solving for $t_r$ gives the bound. $\square$

## Example: argon plasma on a glass wafer

Consider an ion-treatment step in plasma-enhanced deposition. The rough values are: silica glass 0.5 mm thick with relative permittivity 3.9, $J_+=0.1$ mA/cm² of Ar$^+$ and $T=3$ V (electron temperature 3 eV). The target is $U_0=100$ V for 5 µs.

**Ramp and step.** The capacitance is
$$C=\frac{3.9\,\varepsilon_0}{0.5\ \text{mm}}=6.906\ \text{pF/cm}^2,$$
and the ramp magnitude is
$$\frac{J_+}{C}=\frac{0.1\ \text{mA/cm}^2}{6.906\ \text{pF/cm}^2}=14.5\ \text{V/µs}=1.45\times10^7\ \text{V/s}.$$
Over 5 µs the electrode falls by 72.4 V.

The ions enter at $u_B=2692$ m/s. This gives $n=J_+/(eu_B)=2.32\times10^9$ cm⁻³ and $\lambda=0.267$ mm. The floating voltage is 14.0 V, and (4) gives $C_e/C=0.136$ at 100 V. Numerical quadrature of the integral in (6) gives 15.3 V, so
$$\Delta=(100-14.0)+15.3\approx101\ \text{V}.$$

**Time-dependent sheath.** To follow the settling, the ion continuity and momentum equations were solved numerically together with Poisson's equation and the charging of the surface. The region was $30\lambda$ long, ions entered at $u_B$, and the step above was applied to a floating sheath. The sheath voltages were:

| Time after step | Ramp $J_+/C$ | Flat bias |
|---|---|---|
| 0 | 108.6 V | 108.6 V |
| 0.5 µs | 104.4 V | 97.6 V |
| 1 µs | 102.9 V | 89.4 V |
| 2.5 µs | 101.3 V | 68.3 V |
| 5 µs | 100.7 V | 36.2 V |

The first value exceeds the target because the ions have not yet moved. By (1), the electrons expelled at once account for $\Delta-(108.6-14.0)\approx6.7$ V (with $\Delta=101.2$ V, from unrounded values), not the 15.3 V of the settled sheath. The rest leave as the sheath widens, and $U$ falls towards its settled value. That value is 100.2 V in a region $30\lambda$ long and tends to 100 V as the region is lengthened.

With the ramp, $U$ varies by 0.6 V in the second half of the hold. At the end of the hold the ion current at the surface is still 1.009 $J_+$, so by ion conservation the region is still losing ions and the sheath has not quite settled. A second simulation of the same region, which follows the ions as moving sheets, gives both columns of the table within 0.1 V on two meshes. The slow approach may come from the part of the profile where ions move at nearly the ion sound speed; this cause was not isolated, and the influence of the region's length on it was not determined.

With the flat bias, 64 V of the 100 V target is missing after 5 µs. At 3 µs, (7) predicts 62.1 V and the simulation gives 61.7 V. This close match lies near a crossing: (7) gives 87.3 V at 1 µs and 37.4 V at 5 µs, so the simulation is 2.1 V above it early and 1.2 V below it late, because the sheath is not quasi-static. A ramp 10 % too steep should add $0.1\times72.4/1.136=6.4$ V in 5 µs by (5); the simulation gives 6.6 V more than with the balanced ramp.

**Neglected effects.** The sizes of some neglected effects are these, each taken alone.

- A rough secondary yield $\gamma=0.1$ raises the required ramp to 15.9 V/µs. With both emission and this ramp in the simulation, $U$ varies by 0.7 V in the second half of the hold.
- A 10 µm vacuum gap under the whole wafer lowers $C$ and raises the ramp to 15.6 V/µs.
- A growing film 20 nm thick with relative permittivity 9 changes it by a fraction $1.7\times10^{-5}$.
- For a rough glass resistivity of $10^{12}$ Ω m, leakage is $1.8\times10^{-7}$ of $J_+$. The electron current at 100 V is $4\times10^{-13}$ of $J_+$.

If there is no voltage across the insulator before the step, the voltage across it at the end is $15.3+72.4=87.7$ V for a settled sheath, and 87.0 V with the simulated $U=100.7$ V. The field is 0.0017 to 0.0018 MV/cm, about 0.6 % of a rough breakdown field of 0.3 MV/cm. The reset pulse must last at least 47 ns. This bound is reached only if the plasma delivers about 108 $J_+$ of electrons at fixed $V_p$. It also rests on assumption 3 at $U=0$: at an absorbing surface the returning half of the electron distribution is then missing, which for the same edge density doubles the flux and lowers the bound to 23 ns. So short a pulse cannot restore the floating sheath assumed in (6). By Gauss's law the settled sheath lacks the ion charge $\int_{U_f}^{U_0}C_e\,dU-\varepsilon_0[E(U_0)-E(U_f)]$ compared with the floating one, and the inflow $J_+$ needs at least about 0.8 µs to supply it.

**Ion energy.** A constant $U$ gives a single arrival energy $e(U+T/2)$ in this model, since the ions enter with $\tfrac12mu_B^2=eT/2$. Ions that arrive within about one transit time of the step have fallen through only part of the new drop: in the example they carry about 69 eV at 0.1 µs and 97 eV at 0.3 µs, against 102.1 to 102.5 eV at 1, 2.5 and 5 µs. About 11 % of the ions that arrive during the hold carry less than 97 eV, and 15 % less than 100 eV. Collisions spoil the single energy without changing the current balance of the held state, because charge exchange replaces a fast ion by a slow one; (3), (4) and the step (6), which assume collisionless fall, do change. The distance from the surface to the point that lies $T$ below the edge potential is $\int_T^{U_0}dU/E=3.85$ mm, and an ion crosses it in 0.36 µs. At 5 mTorr and 400 K, a rough charge-exchange cross section of $5\times10^{-15}$ cm² gives a mean free path of 16.6 mm. A fraction $1-e^{-3.85/16.6}\approx0.21$ of the ions then collides at least once on the way. Over the whole simulated region, $30\lambda=8.0$ mm, the fraction is 0.38, so the nearly sonic part of the profile is not collisionless at this pressure, and the slow late settling found above need not carry over to a real discharge.

**Relation to real reactors.** The mean free path is inversely proportional to the pressure. At 50 mTorr and otherwise equal values, the mean free path would be 1.7 mm and most ions would collide, so a constant $V_s$ would no longer give a narrow energy distribution. In a real plasma $V_p$ is set by the return of the current through the grounded walls; at fixed $V_s$, any shift of $V_p$ changes $U$ by the same amount. Take a driven area $A_d$ and grounded walls of area $A_g$ with the same $J_+$ and $T$. In the held state the walls collect the electrons, and $V_p$ shifts by the constant $-T\ln(1+A_d/A_g)$, or $-2.1$ V for equal areas. In the reset the walls can return at most their ion current by conduction, which requires $t_r\ge t_hA_d/A_g$, or 0.5 µs for $A_d/A_g=0.1$. A shorter pulse charges the wall sheath and raises $V_p$, by roughly 30 V for 47 ns at this ratio. The ion current must be known as well: by the estimate above, a 10 % error in the ramp moves the ion energy by about 6 eV in 5 µs.

**Thin-film limit.** If the same 20 nm film were the only insulator, on a conducting wafer joined directly to the driven electrode, $C$ would be $9\varepsilon_0/(20\ \text{nm})\approx4\times10^5$ pF/cm². The ramp would be about 250 V/s, or 1.3 mV in 5 µs. A flat bias then serves for holds of this length. The steep ramp belongs to thick insulators, or to a small blocking capacitor in series.
